**Counting domain states by coset decomposition**

**Statement**

Let G be the space group of a parent phase and H the subgroup of G that leaves one state of the low-symmetry phase unchanged. The states that G generates from this one correspond one to one to the left cosets gH. Their number is

(1) n = [G:H] = (|P_G| / |P_H|) · (V_H / V_G).

Here P_G and P_H are the point groups, and V_G and V_H are the volumes of the primitive cells of the translation lattices of G and H. The first factor is the number of orientation states. The second is the number of translation states within each orientation state.

Let A be a tensor property with value A₁ in the chosen state, and let K be the subgroup of G that leaves A₁ unchanged. Then H ≤ K ≤ G, and

(2) number of distinct values of A = [G:K],
(3) number of states sharing each value = [K:H],
(4) [G:H] = [G:K] · [K:H].

If A is a macroscopic tensor, on which translations act trivially, then [G:K] = |P_G| / |P_K|.

**Premises and conventions**

An element g = {R|t} of G maps a point x to Rx + t, where R is orthogonal. The translation subgroup T_G consists of the elements {1|t} in G, and P_G is the finite group of all linear parts R. T_H and P_H are defined in the same way for H.

A state S is a pair: a field u of atomic displacements on the undeformed parent lattice, and a homogeneous strain ε. The group acts by

(gu)(x) = R u(g⁻¹x), gε = R ε Rᵀ.

Both lattices T_G and T_H are therefore measured in the undeformed parent metric, and so are V_G and V_H. The strain enters through ε and does not change these volumes.

The free energy F is invariant: F(gS) = F(S) for every g in G. The chosen state S₁ is a minimum of F, so every gS₁ is a minimum of equal free energy. The domain states counted here are the distinct members of this orbit {gS₁}. The group H is the stabiliser of S₁, that is, the set of all g in G with gS₁ = S₁.

The low-symmetry phase is periodic: T_H contains three linearly independent translations. The tensor property is determined by the state and transforms with it: A(gS) = gA(S).

**Proof**

Step 1: states are cosets. Two elements g and g′ give the same state when gS₁ = g′S₁. Applying g⁻¹ turns this into S₁ = g⁻¹g′S₁, which means that g⁻¹g′ lies in H, or g′H = gH. Equal states thus belong to equal cosets and distinct states to distinct cosets. Hence n = [G:H].

Step 2: an intermediate group. T_G is normal in G, because g{1|t}g⁻¹ = {1|Rt} is again a translation in G. The product M = T_G H is therefore a group, and H ≤ M ≤ G. Each coset gM splits into [M:H] cosets of H, so

[G:H] = [G:M] · [M:H].

Two states gS₁ and g′S₁ are related by a parent translation when g′ lies in T_G gH. Since T_G g = gT_G, this set equals gM. The cosets of M are thus the classes of states that differ by parent translations alone. These classes are the orientation states.

Step 3: the orientation factor. The map π({R|t}) = R is a homomorphism from G onto P_G with kernel T_G. It sends M onto P_H. Conversely, if π(g) lies in P_H, some h in H has the same linear part as g. Then gh⁻¹ is a translation in T_G, and g lies in M. So M is the full preimage of P_H, and gM → π(g)P_H is a bijection between cosets. Therefore

[G:M] = |P_G| / |P_H|.

Step 4: the translation factor. Every coset of H in M has the form tH with t in T_G, because M = T_G H. Two translations t and t′ give the same coset when t⁻¹t′ lies in H, hence in H ∩ T_G = T_H. Therefore

[M:H] = [T_G:T_H].

Step 5: the lattice index is a volume ratio. Let the columns of a matrix B_G be a primitive basis of T_G, and those of B_H a primitive basis of T_H. Since T_H is contained in T_G, B_H = B_G N with an integer matrix N, and det N ≠ 0 by the periodicity premise. In coordinates of B_G, the index [T_G:T_H] is the number of classes of integer vectors modulo NZ³.

By the Smith normal form there are integer matrices U and W of determinant ±1 with UNW = D = diag(d₁, d₂, d₃) and positive integers dᵢ. The map x → Ux is a bijection of Z³ that carries NZ³ to UNZ³ = UNWZ³ = DZ³. The number of classes modulo DZ³ is d₁d₂d₃, since each coordinate is free modulo dᵢ. As d₁d₂d₃ = |det N|,

[T_G:T_H] = |det N| = |det B_H| / |det B_G| = V_H / V_G.

Steps 2 to 5 together give (1).

Step 6: tensor values. For h in H, hA₁ = A(hS₁) = A(S₁) = A₁, so H ≤ K. The state gS₁ carries the value gA₁. Two values gA₁ and g′A₁ agree when g⁻¹g′ lies in K, so the distinct values correspond to the cosets of K. This proves (2). Each coset gK splits into [K:H] cosets of H, which proves (3) and (4).

If translations act trivially on A, then T_G ≤ K. The argument of Step 3 with K in place of M gives [G:K] = |P_G| / |P_K|. ∎

**Illustration: three polar phases of BaTiO₃**

Model. The parent is assumed to be the cubic perovskite structure with space group Pm3̄m. The origin is at a Ti site, Ba is at the cell centre and O is at the edge midpoints. The linear parts R are then the signed permutation matrices: they permute the three coordinates and change signs independently. Their number is |P_G| = 3! · 2³ = 48.

In each low-symmetry phase the Ti sublattice is assumed to shift uniformly along a vector p, with a polarisation along p. The vector has k entries equal to 1 and the others equal to 0:

- tetragonal phase: k = 1, p = (0,0,1);
- orthorhombic phase: k = 2, p = (1,1,0);
- rhombohedral phase: k = 3, p = (1,1,1).

The strain is assumed to have diagonal entries u on the axes where p is non-zero and v on the others. Its off-diagonal entries are w between two axes where p is non-zero, and zero elsewhere. For k = 1 the premise is u ≠ v. For k = 2 and k = 3 it is w ≠ 0.

Translation factor. A uniform shift and a homogeneous strain are unchanged by every parent translation. So T_H = T_G and V_H/V_G = 1 in all three phases.

For k = 2 this ratio requires the primitive cell. The centred orthorhombic cell with edges [001], [11̄0] and [110] has 2 times the parent volume. Half the sum and half the difference of its last two edges are the parent translations [100] and [010], so the primitive cell has 1 times the parent volume. Inserting the centred cell in (1) would give 24 states instead of the 12 found below.

Orientation factor. A matrix R satisfies Rp = p when it permutes the k non-zero entries among themselves, permutes the 3 − k zeros among themselves, and changes no sign of a non-zero entry. The signs on the zeros are free. Such an R also preserves the strain, so P_H is the group of these matrices, and

|P_H| = k! (3 − k)! 2^(3−k).

With (1),

n = 3! · 2³ / [k! (3 − k)! 2^(3−k)] = 2^k · 3! / [k! (3 − k)!].

This is also the number of vectors with k entries equal to ±1 and the rest zero: choose the k positions, then the k signs.

Polarisation. The polarisation is a non-zero multiple of p, so its stabiliser is K = H. By (2) and (3) there are n polarisation values, and each belongs to one state.

Strain. The strain is preserved exactly when Rp = p or Rp = −p:

- For k = 1, u ≠ v forces R to keep the third axis, with either sign.
- For k = 2, w ≠ 0 forces R to keep the pair of axes 1 and 2 and to give them equal signs.
- For k = 3, w ≠ 0 forces all three signs to be equal.

Conversely, every R with Rp = ±p preserves the strain, because each off-diagonal entry w acquires the product of two equal signs. Since −1 belongs to P_G, R → −R pairs the matrices with Rp = p and those with Rp = −p. Hence |P_K| = 2|P_H|. There are n/2 strain values, each shared by two states of opposite polarisation.

Measured input for the tetragonal phase. The compiled lattice constants at 300 K (Wikipedia) are a = 3.994 Å and c = 4.034 Å. Let Mᵢⱼ = aᵢ · aⱼ be the metric tensor of the deformed cell edges aᵢ, and a₀ the parent edge. The strain is ε = (M/a₀² − 1)/2, so ε and M have the same stabiliser, and a₀ is not needed for the count. The three values of M are

diag(a², a², c²), diag(c², a², a²), diag(a², c², a²),

with a² = 15.95 Å² and c² = 16.27 Å². They are distinct because c exceeds a, by 1.00 %. This confirms the premise u ≠ v.

Result:

- tetragonal: |P_H| = 8, n = 6 states, 3 strain values;
- orthorhombic: |P_H| = 4, n = 12 states, 6 strain values;
- rhombohedral: |P_H| = 6, n = 8 states, 4 strain values.